# Why Moving the Flux Concentrator Beats Alternating the Sensor Bias

A magnetoresistive sensor is asked for a static field of 100 nT. The field changes the voltage by a few microvolts, but the resistance also wanders by itself, and its wandering is strongest at low frequency, where the signal lies. Plain averaging for longer does not help: for noise with a $1/f$ spectrum, the error of a 100 s average, compared with an equal zero reading just before it, is as large as that of a 1 s average. A familiar remedy for slow noise is to move the measurement to a higher frequency, and the easiest quantity to alternate is the bias current. The output then appears at 10 kHz, far above the noisy region, and the field error hardly changes. The current has carried the resistance noise to 10 kHz along with the signal.

What matters is where the modulation acts. It must reach the signal before the noise has been added to it.

## The model

Let $B$ be the external static field and $G$ the gain of a soft-magnetic flux concentrator, so that the sensor feels $GB$. Take a tunnel junction whose conductance falls linearly with field. Its resistance is

$$R=\frac{R_0(1+n)}{1-sGB},$$

where $s$ is the fractional sensitivity and $n(t)$ the fractional resistance noise. For $|sGB|\ll1$ and $|n|\ll1$, use $1/(1-x)\approx1+x$ and drop products of small quantities:

$$R\approx R_0\,[1+n(t)+sGB]. \tag{1}$$

The measured voltage is

$$V(t)=I(t)R(t)+e(t), \tag{2}$$

where $e$ is noise added as a voltage, including that of the amplifier. The current is assumed not to influence $n$, $s$ or $R_0$. All spectra are one-sided, so a variance is the integral of the spectrum over positive frequencies. The slow resistance noise has spectrum $S_n(f)=h/f$.

## What alternating the current does

Let $I(t)=I_0c(t)$, where $c$ is a square wave of values $\pm1$. Multiply the voltage by $c$ to undo the reversals. Since $c^2=1$,

$$c(t)V(t)=I_0R_0[1+n(t)+sGB]+c(t)e(t). \tag{3}$$

The bracket is what a direct current would have given. The one change is in the last term: slow amplifier noise is now multiplied by a fast square wave and averages away. Alternating bias therefore cures amplifier flicker and leaves $n$ untouched.

Under these assumptions a cleverer waveform does no better. Suppose first that $e=0$ and $R_0$ is known. From samples $V_i$ taken at known currents $I_i$, form

$$V_i-I_iR_0=I_iR_0\,(sGB+n_i).$$

A linear estimate of $B$ is $\hat B=\sum_i w_i(V_i-I_iR_0)$. With $u_i=w_iI_iR_0$ it becomes

$$\hat B=\sum_i u_i\,(sGB+n_i),\qquad sG\sum_i u_i=1,$$

where the second equation makes the estimate unbiased. The current has disappeared from both the condition and the error $\sum_iu_in_i$. For any waveform without zeros, every set of $u_i$ is available by choosing $w_i=u_i/(I_iR_0)$, so the smallest attainable variance is the same. A sample with $I_i=0$ carries no information and merely removes a choice. Independent voltage noise can only add variance. Nonlinear processing does not escape either, because dividing by the known $I_iR_0$ turns each record into the same data, $sGB+n_i$.

If $R_0$ is unknown, matters are worse. The constant part of the resistance is $R_0(1+sGB)$, a single number, and no current waveform can split it into $R_0$ and $B$.

## Why averaging does not rescue the static reading

A static measurement needs a zero. Let each reading average for a time $T$, and compare it with a zero reading taken just before. The error is then the difference of two adjacent averages.

The average of $e^{2\pi ift}$ over an interval $T$ has magnitude $|\sin x/x|$, with $x=\pi fT$. The next interval has the same average times $e^{2ix}$, and $|e^{2ix}-1|^2=4\sin^2x$. Noise of spectrum $S(f)$ thus gives the difference a variance

$$\sigma^2=\int_0^\infty S(f)\,\frac{4\sin^4x}{x^2}\,df. \tag{4}$$

For $S=h/f$, $df/f=dx/x$ and

$$\sigma_n^2=4h\int_0^\infty\frac{\sin^4x}{x^3}\,dx .$$

The averaging time has dropped out. To find the integral, write $F=\sin^4x=(3-4\cos2x+\cos4x)/8$ and integrate by parts twice. The boundary terms vanish, since $F\sim x^4$ at the origin and $F$ and $F'$ are bounded at infinity. With $F''=2(\cos2x-\cos4x)$,

$$\int_0^\infty\frac{F}{x^3}dx=\frac12\int_0^\infty\frac{F''}{x}dx
=\lim_{\epsilon\to0}\int_{2\epsilon}^{4\epsilon}\frac{\cos y}{y}dy=\ln2 .$$

The middle step substitutes $y=2x$ in one term and $y=4x$ in the other, after which all but the short interval cancels. Hence

$$\sigma_n^2=4h\ln2. \tag{5}$$

A longer average suppresses fast fluctuations but admits slower ones, which are stronger in the same proportion. If the spectrum flattens at a tenth of $1/T$, the variance is 2 % smaller for a sharp knee and about 9 % smaller for a rounded one; flattening at a higher frequency lowers it further. The result also assumes that the readings adjoin. A dead time between them raises the variance, most of all when it is long compared with $T$.

White noise behaves differently. With constant density $w$, one average has variance $\int_0^\infty w(\sin x/x)^2df=w/(2T)$, because $df=dx/(\pi T)$ and $\int_0^\infty(\sin x/x)^2dx=\pi/2$. Two independent averages give the difference a variance $w/T$, which does fall with time.

## What moving the concentrator does

Now keep the current constant and move the concentrator, so that

$$G(t)=G_0+G_1\cos\omega t,\qquad \omega=2\pi f_m .$$

Equation (1) becomes

$$\frac{R}{R_0}=1+n(t)+sG_0B+sG_1B\cos\omega t. \tag{6}$$

The field has acquired a component at $f_m$, and $n$ has not. Multiply by $2\cos\omega t$ and average over whole periods. The constant terms vanish, and since $2\cos^2\omega t$ averages to one, the output is $sG_1B$. The unknown $R_0$ no longer imitates a field; it enters as a scale factor.

Some noise remains. A component $a\cos(2\pi ft+\varphi)$ with $f$ near $f_m$ is turned by the multiplication into

$$a\cos[2\pi(f-f_m)t+\varphi]+a\cos[2\pi(f+f_m)t+\varphi].$$

The first term is slow and survives the averaging. A slow output frequency $\nu$ receives noise from both $f_m+\nu$ and $f_m-\nu$, each at full power, so the output density is $S(f_m+\nu)+S(f_m-\nu)\approx2S(f_m)$. This is white for slow purposes, and the difference of two readings has variance

$$\sigma_m^2=\frac{2S(f_m)}{T}. \tag{7}$$

The contrast with alternating bias is visible in the products. The current multiplies $(1+n+sGB)$, noise and signal together. The moving gain multiplies $B$ alone. By the same reasoning, any other means of changing the response $sG$ periodically would serve against resistance noise, provided that it left $R_0$ and $n$ unchanged.

## A tunnel-junction sensor

Take $R_0=10$ kΩ, a bias of 0.1 V (10 µA), 300 K and a sensitivity of 20 % per mT, so $s=200\ \mathrm{T^{-1}}$. Let $h=10^{-11}$. The concentrator moves at 10 kHz with $G_0=3$ and $G_1=1$. For the static and alternating-bias readings it is held at its highest gain, $G_s=4$, which favours them. The voltage responses are

$$V_0sG_s=80\ \mathrm{nV/nT},\qquad V_0sG_1=20\ \mathrm{nV/nT},$$

so 100 nT gives 8 µV with the concentrator held and an amplitude of 2 µV with it moving.

The junction has white noise because electrons tunnel one at a time. Let them cross independently at rates $\Gamma_+$ with the bias and $\Gamma_-$ against it. For one stream the count in time $T$ has variance $\Gamma T$, so the average current has variance $q^2\Gamma/T$, with $q$ the elementary charge. Equating this to $S_I/(2T)$ gives $S_I=2q^2\Gamma$. The noises of the two streams add while their currents subtract. With $\Gamma_-/\Gamma_+=e^{-qV_0/k_BT_0}$ from detailed balance at temperature $T_0$,

$$S_I=2qI_0\,\frac{\Gamma_++\Gamma_-}{\Gamma_+-\Gamma_-}=2qI_0\coth\frac{qV_0}{2k_BT_0}. \tag{8}$$

Here the hyperbolic cotangent is 1.043, and for an ohmic junction the voltage noise $R_0\sqrt{S_I}$ is 18.3 nV/√Hz. The amplifier adds 5 nV/√Hz of white noise, with flicker that equals it at 100 Hz and so reaches 50 nV/√Hz at 1 Hz. The resistance flicker at 1 Hz is $V_0\sqrt h=316$ nV/√Hz.

Let each reading last 100 s. By (5), a flicker density $D$ at 1 Hz contributes $\sqrt{4\ln2}\,D$, with $D$ read in nV. The resistance contributes 527 nV and the amplifier 83 nV. White noise adds about 2 nV. For direct current the error is

$$\frac{\sqrt{527^2+83^2+2^2}\ \mathrm{nV}}{80\ \mathrm{nV/nT}}\approx6.7\ \mathrm{nT}.$$

Alternating the current at 10 kHz removes the 83 nV, apart from a negligible remainder, and leaves $527/80\approx6.6$ nT. The amplifier has been cured, but it was not the main source of error.

With the concentrator moving, the relevant noise is that at 10 kHz. Resistance flicker has fallen there by $\sqrt{10^4}=100$, to 3.2 nV/√Hz, and the total is 19.2 nV/√Hz. Equation (7) gives

$$\frac{\sqrt2\times19.2/\sqrt{100}\ \mathrm{nV}}{20\ \mathrm{nV/nT}}\approx0.14\ \mathrm{nT},$$

some 48 times smaller than with alternating bias. This factor compares plain averages. A held reading that gives more weight to samples near the moment the field is applied improves slowly with $T$: with the best weights and no dead time, the alternating-bias error is 4.2 nT at 1 s and 3.4 nT at 100 s, and the factor is about 25. With a dead time of 1 s the best error at 100 s is 4.8 nT.

## When the motion does not pay

Modulation has a price: the response falls from $G_s$ to $G_1$ and the white noise power doubles. For short readings the white noise of the moving measurement, expressed as a field, exceeds the flicker error of the held one, and the held concentrator wins. Let $S_w$ be the white voltage density, $S_V(f_m)$ the total density at $f_m$, and $D_t^2$ the summed flicker power density at 1 Hz times 1 Hz. The direct-current and moving-gain errors are equal when

$$\frac{4\ln2\,D_t^2+S_w/T}{G_s^2}=\frac{2S_V(f_m)}{G_1^2T},$$

or

$$T=\frac{2S_V(f_m)\,G_s^2/G_1^2-S_w}{4\ln2\,D_t^2}\approx40\ \mathrm{ms}.$$

This value is for plain averages and $G_1=1$. The best weighting of the held reading moves it to about 70 ms, and with plain averages a gain swing of $G_1=0.1$ moves it to about 4 s. A time-domain simulation shows both sides of the 40 ms crossover. It used the full nonlinear resistance, sampled at 80 kHz for 51 s, with random noise built from Fourier components of the stated spectra. For readings of 10 ms the errors were 7.0 nT with direct current and 13.6 nT with the moving concentrator. For readings of 0.1 s they were 6.5 nT and 4.3 nT, and alternating bias again gave 6.5 nT.

The choice of $f_m$ also has a limit. Resistance flicker equals the white noise at about 280 Hz. Moving the concentrator much faster than this gains little, since the white floor remains: going from 280 Hz to 10 kHz lowers the noise amplitude by a factor of about 1.4.

## Magnetic noise and the true dividing line

It is tempting to say that the moving concentrator rejects nonmagnetic noise and keeps magnetic noise. The model draws the line elsewhere. Let $b_a$ be a fluctuating ambient field and $b_s$ a fluctuating field that arises in the sensor itself. The sensor feels

$$G(t)\,[B+b_a(t)]+b_s(t).$$

Slow ambient noise is multiplied by the gain just as the signal is, and cannot be told from it. Ambient noise near $f_m$ does additional harm, because it passes through $G_0$ and is then demodulated: a 1 nT ambient tone at $f_m$ in phase with the motion reads as $G_0/G_1=3$ nT, and white ambient noise gives a field error $\sqrt{2G_0^2/G_1^2+3/2}\approx4.4$ times that of the held concentrator. The sensor's own magnetic noise enters after the concentrator and stays at low frequency, like $n$. To see the difference, the simulation was given magnetic flicker of 20 nT/√Hz at 1 Hz, first in one place and then in the other. For 0.1 s readings with the concentrator moving, the error rose from 4.3 nT to 34 nT for ambient noise, but only to 4.5 nT for sensor noise. This rejection requires that the motion not modulate $b_s$, for example by changing the magnetic environment of the sensing layer. It is also incomplete in a strong field, where the curvature of the response mixes $b_s$ with the signal: to lowest order a fraction $2sB$ of $b_s$ then reads as field, or 2 % at 50 µT.

The concentrator can also deceive. If its own magnetization produces a field $b_1\cos\omega t$ at the sensor as it moves, demodulation gives $s(G_1B+b_1)$, a false field $b_1/G_1$. In a weak field a steady $b_1$ is removed almost completely by a zero reading taken without the field: the curvature of the response leaves a fraction of about $2sG_0B$ of the false field, which is 0.012 % at 100 nT but 6 % at 50 µT. A change in $b_1$ between the readings is not removed.

## Errors that grow with the field

Equation (1) dropped the product of $n$ and $sGB$. Restoring it turns the demodulated signal into $sG_1B(1+n)$, with a field error $nB$. The fluctuation $\sqrt{4h\ln2}=5.3\times10^{-6}$ is harmless at 100 nT. If both readings are taken in a field of 50 µT, roughly that of the Earth, to find a small change, it gives 0.26 nT, more than the 0.14 nT found above. A change in the motion amplitude acts in the same way: one part in $10^4$ is 0.01 nT at 100 nT but 5 nT at 50 µT.

The next term of $1/(1-x)$ is $x^2$, with $x=sB(G_0+G_1\cos\omega t)$. Its part at $f_m$ is $2s^2B^2G_0G_1\cos\omega t$, which reads as an extra field $2sG_0B^2$. This is 0.012 nT at 100 nT and about 3 µT at 50 µT. It is reproducible and can be calibrated, but cancelling the large external field with a coil around both concentrator and sensor reduces all three errors together, provided that the coil current is steady enough. A steady coil field acting on the sensor alone would leave the alternating part $G_1B\cos\omega t$, and with it the first two errors.

## Beside a real device

The parameters lie in the regime of an MgO tunnel junction of 100 µm² with a magnetoresistance of 200 % and a saturation field of 2.5 mT. The flicker level, $10^{-9}$ µm² when $h$ is multiplied by the area, is an assumption meant to represent a quiet junction. If $h$ were a hundred times larger, the alternating-bias error would rise tenfold to 66 nT. The flicker at 10 kHz would become 32 nV/√Hz, the total there 37 nV/√Hz, and the moving-gain error 0.26 nT. The gain swing is the optimistic choice: a microfabricated concentrator that managed $G_1=0.1$ would have an error of 1.4 nT, still below the static one. If the sensitivity fell by half at a bias of 0.5 V, linear interpolation would give a 10 % loss at 0.1 V and raise these field errors by about 11 %. Such a dependence would also open a way around the limit on current waveforms. Switching between two bias magnitudes modulates $s$, and if the resistance at each is known and $n$ is the same at both, the field can be told from $n$. Reversing a bias of fixed magnitude does not do this, provided that both polarities respond alike. Even if the barrier were only 2 nm thick, the bias would make 0.5 MV/cm, well below the several MV/cm at which such barriers roughly break down.

Temperature breaks the assumption that $n$ is pure flicker. With a rough coefficient of 0.1 % per kelvin, a drift of 10 mK between readings changes the resistance by $10^{-5}$. A single sensor with its concentrator held then errs by $10^{-5}/(sG_s)=12.5$ nT, about twice the flicker error, with direct bias and with alternating bias of fixed magnitude alike. With the concentrator moving, the same drift changes the scale and costs 0.001 nT at 100 nT. A bridge of matched sensors cancels the drift they share, but not their independent fluctuations.

The assumption most exposed in a moving device is that nothing but the field is modulated at $f_m$. The drive that moves the concentrator may couple electrically into the output. At 20 nV/nT, a pickup of 20 nV in phase with the motion reads as 1 nT, seven times the calculated noise. Like $b_1$, it does harm when it changes between the zero reading and the measurement.
